# Hydrogen suppression of germanium segregation

A SiGe crystal annealed in hydrogen takes part in two exchanges at once. Ge and Si atoms trade places between the bulk and the surface layer, and H atoms pass between the surface and the H₂ gas. Let $x_b$ be the Ge fraction of the bulk and $x_s$ that of the surface layer, counting atoms with and without hydrogen. The quantity to be found is the **segregation factor**

$$S=\frac{x_s/(1-x_s)}{x_b/(1-x_b)} \tag{1}$$

as a function of the H₂ pressure $p$ at temperature $T$. A value $S>1$ means that the surface is richer in Ge than the bulk.

## Premises

The index $i$ stands for Si or Ge, and $k_B$ is Boltzmann's constant.

1. **Bulk.** The bulk is an ideal solution that contains no hydrogen. An atom of kind $i$ contributes a free energy $g_i^b$, apart from the entropy of mixing. The bulk is a reservoir, so exchange with the surface leaves $x_b$ unchanged.
2. **Surface.** There are $N$ equivalent surface sites, each holding one Si or one Ge atom. A bare surface atom contributes a free energy $g_i^s$. The sites are independent: the free energy of one does not depend on the state of any other.
3. **Segregation energy.** Swapping a bulk Ge atom with a bare surface Si atom lowers the free energy, apart from mixing entropy, by $E_s=(g_{\rm Ge}^b-g_{\rm Si}^b)-(g_{\rm Ge}^s-g_{\rm Si}^s)$. Thus $E_s>0$ favours Ge at the surface.
4. **Adsorption.** A surface atom carries either no H atom or one. The ground state of H bound to an atom of kind $i$ lies at the energy $-\varepsilon_i$, with zero at half the energy of an H₂ molecule at rest in its ground state. Zero-point energies are thereby included in $\varepsilon_i$. The vibrations of the bound H have the partition function $z_i$, counted from their ground state.
5. **Gas.** H₂ is an ideal gas and acts as a reservoir at fixed $p$ and $T$. Each molecule is a classical rigid rotor with symmetry number 2 and a quantum harmonic oscillator. The nuclear spin factor of 2 per H atom is the same in the gas and on the surface, and is dropped from both.
6. **Equilibrium.** Both the Si–Ge exchange and the hydrogen exchange have reached equilibrium at the common temperature $T$.

## Step 1: What the bulk charges for a Ge atom

> **Predict.** The number of surface sites is fixed, so a Ge atom can enter the surface when a Si atom leaves it. Which combination of the two chemical potentials controls the exchange?

The difference $\Delta\mu=\mu_{\rm Ge}-\mu_{\rm Si}$ controls it, because one atom replaces the other. Placing $n$ Ge atoms on $N_b$ bulk sites can be done in $\binom{N_b}{n}$ ways. With $x=n/N_b$, Stirling's formula turns this count into the free energy per site

$$g(x)=(1-x)g_{\rm Si}^b+x\,g_{\rm Ge}^b+k_BT\,[x\ln x+(1-x)\ln(1-x)].$$

Replacing one Si atom by Ge raises $x$ by $1/N_b$, so the total free energy $N_b\,g$ changes by $dg/dx$. At $x=x_b$ this gives

$$\Delta\mu=g_{\rm Ge}^b-g_{\rm Si}^b+k_BT\ln r,\qquad r\equiv\frac{x_b}{1-x_b}. \tag{2}$$

When the bulk gives up a Ge atom and takes back a Si atom, its free energy changes by $-\Delta\mu$.

## Step 2: What the gas charges for an H atom

> **Predict.** The gas supplies molecules, while a surface site accepts a single atom. With which power of $p$ does the weight of an occupied site grow?

For $M$ molecules of mass $m$ in a volume $V$, the partition function is

$$Z=\frac{1}{M!}\left(\frac{V z_{\rm rot}z_{\rm vib}}{\lambda^3}\right)^M,\qquad \lambda=\frac{h}{\sqrt{2\pi m k_BT}},$$

where $h$ is Planck's constant and $\lambda$ the thermal wavelength. Write the rotational energies as $k_B\Theta_rJ(J+1)$ and the vibrational quantum as $k_B\Theta_v$. By premise 5, the rotational factor is an integral and the vibrational factor a geometric series:

$$z_{\rm rot}=\frac12\int_0^\infty(2J+1)\,e^{-J(J+1)\Theta_r/T}\,dJ=\frac{T}{2\Theta_r},\qquad z_{\rm vib}=\frac{1}{1-e^{-\Theta_v/T}}. \tag{3}$$

The chemical potential is the derivative of $-k_BT\ln Z$ with respect to $M$ at fixed $V$ and $T$. Using $\ln M!\simeq M\ln M-M$ for large $M$, and then $pV=Mk_BT$, we find

$$\mu_{\rm H_2}=k_BT\ln\frac{M\lambda^3}{Vz_{\rm rot}z_{\rm vib}}=k_BT\ln\frac{p}{p_0},\qquad p_0\equiv\frac{k_BT\,z_{\rm rot}z_{\rm vib}}{\lambda^3}. \tag{4}$$

Equilibrium of the reaction $\mathrm{H_2}\rightleftharpoons 2\,\mathrm{H(adsorbed)}$ requires $2\mu_{\rm H}=\mu_{\rm H_2}$. Therefore

$$e^{\mu_{\rm H}/k_BT}=\sqrt{p/p_0}. \tag{5}$$

The power is $1/2$, because each adsorbed atom uses half a molecule.

## Step 3: The four states of a site

> **Predict.** A site is bare Si, Si–H, bare Ge or Ge–H. Give bare Si the statistical weight 1. What are the other three weights?

The weight of a state is $e^{-\Delta G/k_BT}$, where $\Delta G$ is the change in free energy of the site and both reservoirs together when that state is made from bare Si.

To make bare Ge, the site gains $g_{\rm Ge}^s-g_{\rm Si}^s$ and the bulk gains $-\Delta\mu$. Equation (2) and premise 3 give

$$\Delta G=g_{\rm Ge}^s-g_{\rm Si}^s-\Delta\mu=-E_s-k_BT\ln r.$$

The weight of bare Ge is thus $rS_0$, where $S_0\equiv e^{E_s/k_BT}$.

To add H to an atom of kind $i$, the site gains $-\varepsilon_i-k_BT\ln z_i$ and the gas gains $-\mu_{\rm H}$. By equation (5), the weight is multiplied by

$$a_i=z_i\,e^{(\varepsilon_i+\mu_{\rm H})/k_BT}=K_i\sqrt p,\qquad K_i\equiv\frac{z_i\,e^{\varepsilon_i/k_BT}}{\sqrt{p_0}}. \tag{6}$$

The adsorption constant $K_i$ has the dimension of pressure to the power $-1/2$, so $a_i$ is a pure number. The four weights are these:

| State | Weight |
|---|---|
| bare Si | $1$ |
| Si–H | $a_{\rm Si}$ |
| bare Ge | $rS_0$ |
| Ge–H | $rS_0\,a_{\rm Ge}$ |

Their sum is

$$\xi=1+a_{\rm Si}+rS_0(1+a_{\rm Ge}). \tag{7}$$

Since the sites are independent, the weight of a configuration of the whole surface is a product of site weights. The sum over all configurations then factorises into $\xi^N$, and the probability that a given site is in a given state is its weight divided by $\xi$.

Among the atoms of kind $i$, the fraction that carries hydrogen follows from the two rows belonging to that kind:

$$\theta_i=\frac{a_i}{1+a_i}=\frac{K_i\sqrt p}{1+K_i\sqrt p}. \tag{8}$$

This is the Langmuir isotherm for dissociative adsorption. The factor $rS_0$ cancels between the two Ge rows, so neither $\theta_i$ depends on the alloy composition.

## Step 4: Sum over the hydrogen

> **Predict.** The fraction $x_s$ counts a Ge atom whether or not it carries H. Which weights enter the numerator of $x_s/(1-x_s)$, and which enter the denominator?

Both Ge rows enter the numerator and both Si rows the denominator:

$$x_s=\frac{rS_0(1+a_{\rm Ge})}{\xi},\qquad 1-x_s=\frac{1+a_{\rm Si}}{\xi}.$$

Dividing the first by the second removes $\xi$. Dividing once more by $r$, as definition (1) requires, gives the result

$$\boxed{\,S=e^{E_s/k_BT}\;\frac{1+K_{\rm Ge}\sqrt p}{1+K_{\rm Si}\sqrt p}\,} \tag{9}$$

It holds under premises 1 to 6 for any $x_b$ between 0 and 1. At $p=0$ it reduces to $S_0$, which is therefore the segregation factor of the bare surface. Solving definition (1) for the surface composition gives

$$x_s=\frac{rS}{1+rS}. \tag{10}$$

We can also write $S=e^{E_{\rm eff}/k_BT}$, which defines an effective segregation free energy

$$E_{\rm eff}=E_s-k_BT\ln\frac{1+a_{\rm Si}}{1+a_{\rm Ge}}. \tag{11}$$

The option of binding hydrogen lowers the free energy of a surface atom of kind $i$ by $k_BT\ln(1+a_i)$. Replacing a surface Si atom by Ge gives up the Si share and gains the Ge share, and equation (11) records the balance.

## Step 5: The direction of the shift

> **Predict.** Suppose hydrogen covered nearly the whole surface but had $K_{\rm Si}=K_{\rm Ge}$. Would segregation weaken?

It would not: the fraction in equation (9) would equal 1 at every pressure. A shift requires unequal adsorption constants. From equation (6), their ratio is

$$\frac{K_{\rm Si}}{K_{\rm Ge}}=\frac{z_{\rm Si}}{z_{\rm Ge}}\,e^{\Delta\varepsilon/k_BT},\qquad \Delta\varepsilon\equiv\varepsilon_{\rm Si}-\varepsilon_{\rm Ge}. \tag{12}$$

We now add **premise 7**: hydrogen binds more strongly to Si, $\Delta\varepsilon>0$, and the vibrational factors are equal, $z_{\rm Si}=z_{\rm Ge}$. Then $K_{\rm Si}>K_{\rm Ge}$, and equation (8) gives $\theta_{\rm Si}>\theta_{\rm Ge}$ for every $p>0$.

Because $a_i$ is proportional to $\sqrt p$, we have $da_i/d\ln p=a_i/2$, and so $d\ln(1+a_i)/d\ln p=\theta_i/2$. Differentiating the logarithm of equation (9) at fixed temperature yields

$$\frac{\partial\ln S}{\partial\ln p}=-\frac12\,(\theta_{\rm Si}-\theta_{\rm Ge})<0. \tag{13}$$

The segregation factor falls steadily as the pressure rises. By equation (10), $x_s$ increases with $S$, so the surface Ge fraction falls too. This is the hydrogen suppression of segregation.

## Step 6: How far the suppression can go

> **Predict.** Does $S$ tend to zero as $p$ grows without bound? Can the surface become poorer in Ge than the bulk?

At large $p$ the terms in $\sqrt p$ dominate both numerator and denominator of equation (9). With equation (12) and premise 7, the limit is

$$S_\infty=S_0\,\frac{K_{\rm Ge}}{K_{\rm Si}}=e^{(E_s-\Delta\varepsilon)/k_BT}. \tag{14}$$

The limit is greater than zero. On a fully covered surface, each swap that brings up a Ge atom gains $E_s$ and pays $\Delta\varepsilon$ for turning a Si–H bond into a Ge–H bond.

To connect the two limits, split equation (9) into two terms:

$$S=\frac{S_0}{1+a_{\rm Si}}+\frac{a_{\rm Si}}{1+a_{\rm Si}}\,S_0\frac{a_{\rm Ge}}{a_{\rm Si}}=(1-\theta_{\rm Si})\,S_0+\theta_{\rm Si}\,S_\infty. \tag{15}$$

Thus $S$ moves linearly from $S_0$ to $S_\infty$ as the Si atoms become covered. It is halfway there when $\theta_{\rm Si}=1/2$, that is, at the pressure $p_{1/2}=1/K_{\rm Si}^2$.

Now take $E_s>0$, so that $S_0>1$. The enrichment vanishes when $S=1$, which by equation (9) means $S_0(1+K_{\rm Ge}\sqrt p)=1+K_{\rm Si}\sqrt p$. This condition is linear in $\sqrt p$, with the solution

$$\sqrt{p^*}=\frac{S_0-1}{K_{\rm Si}-S_0K_{\rm Ge}}. \tag{16}$$

The numerator is positive, so a positive solution needs $K_{\rm Si}>S_0K_{\rm Ge}$, which is equivalent to $\Delta\varepsilon>E_s$. In that case the surface is poorer in Ge than the bulk at pressures above $p^*$. If $\Delta\varepsilon\le E_s$, the surface stays enriched at every finite pressure.

## Numerical illustration: an anneal at 850 °C and 10 Torr

Take an alloy with $x_b$ = 0.2 under 10 Torr of H₂ at 850 °C, which is 1123.15 K, and a molecular mass of 2 amu. The parameters below are assumed round values of a model surface and a model molecule, so the results are those of the model.

| Assumed parameter | Value |
|---|---|
| Segregation energy $E_s$ | 0.25 eV |
| Binding energy $\varepsilon_{\rm Si}$ | 1.0 eV |
| Binding energy $\varepsilon_{\rm Ge}$ | 0.7 eV |
| Rotational temperature $\Theta_r$ of H₂ | 90 K |
| Vibrational temperature $\Theta_v$ of H₂ | 6000 K |
| Vibrational temperature $\Theta_H$ of bound H | 1200 K |

Each bound H atom is assumed to have three harmonic modes with the quantum $k_B\Theta_H$. This gives $z_{\rm Si}=z_{\rm Ge}=(1-e^{-\Theta_H/T})^{-3}$ = 3.54.

**The gas.** The thermal energy is $k_BT$ = 0.0968 eV and the thermal wavelength is $\lambda$ = 0.0368 nm. Equation (3) gives $z_{\rm rot}$ = 6.24 and $z_{\rm vib}$ = 1.005. Equation (4) then gives $p_0$ = 1.95 × 10¹² Pa, and equation (5) gives $\mu_{\rm H}$ = −1.02 eV.

**The adsorption.** From equation (6), $K_{\rm Si}$ = 0.899 Torr$^{-1/2}$ and $K_{\rm Ge}$ = 0.0405 Torr$^{-1/2}$. At the anneal pressure, $a_{\rm Si}$ = 2.84 and $a_{\rm Ge}$ = 0.128.

> **Predict.** With these values of $a_{\rm Si}$ and $a_{\rm Ge}$, is the ratio $S/S_0$ closer to $1/(1+a_{\rm Si})$ or to its high-pressure limit $K_{\rm Ge}/K_{\rm Si}$?

Equation (9) gives $S/S_0$ = 0.294. This is closer to $1/(1+a_{\rm Si})$ = 0.260 than to $K_{\rm Ge}/K_{\rm Si}$ = 0.0451. Equations (8) to (11) give the full comparison:

| Quantity | Bare surface | 10 Torr of H₂ |
|---|---|---|
| Coverage of Si, $\theta_{\rm Si}$ | 0 | 0.740 |
| Coverage of Ge, $\theta_{\rm Ge}$ | 0 | 0.114 |
| Segregation factor $S$ | 13.2 | 3.89 |
| $E_{\rm eff}$ in eV | 0.250 | 0.131 |
| Surface Ge fraction $x_s$ | 0.768 | 0.493 |

The anneal pressure exceeds $p_{1/2}$ = 1.24 Torr, so $S$ has moved more than halfway from $S_0$ to $S_\infty$ = 0.597. The assumed $\Delta\varepsilon$ = 0.30 eV exceeds $E_s$, so equation (16) has a solution, $p^*$ = 1140 Torr. The anneal pressure lies below $p^*$, and the model surface remains richer in Ge than the bulk. Hydrogen divides its segregation factor by 3.41 and lowers its Ge fraction from 0.768 to 0.493.